# Solution key: Ge grading and diffusivity from the two ends of a SiGe base

## Question

A p-type SiGe base occupies $0<x<W$, with $W=$ 80 nm and $T=$ 300 K. The junction edge is at $x=0$. The contact at $x=W$ holds the electron density at its equilibrium value $n_0$. The gap varies linearly with $x$. Acceptor density, effective densities of states and electron diffusivity $D$ are assumed uniform, and recombination in this base is set to zero.

A small voltage $v\,e^{i\omega t}$ is added to the forward bias $V$. The electron current entering at $x=0$ and the one leaving at $x=W$, counted positive along the electron flow and divided by $v$, are to first order in $\omega$

$$Y_1=G+i\omega C_1,\qquad Y_2=G-i\omega C_2 .$$

The following readings were made for this exercise and rounded as data are. Their errors are independent standard errors.

| Quantity | Reading | Error |
|---|---|---|
| $G$ | 40.0 mA/V | 0.2 mA/V |
| $C_1$ | 18.3 fF | 0.2 fF |
| $C_2$ | 43.5 fF | 0.2 fF |

Find $\Delta E=E_g(0)-E_g(W)$, with its sign, and $D$. Give their standard errors, taking $W$ and $T$ as free of error.

## Part 1. Partitioning theorem (6 marks)

Premises: low injection, Boltzmann statistics, a flat hole quasi-Fermi level and fixed base edges. The electron flux is then $F=-D\,n_0\,\partial_x(n/n_0)$. For generality, keep a lifetime $\tau$ in this part. The small-signal amplitude $\tilde n=n_0\tilde u$ obeys

$$(Dn_0\tilde u')'-\frac{n_0\tilde u}{\tau}=i\omega n_0\tilde u,\qquad \tilde u(0)=Kv,\quad \tilde u(W)=0,$$

where $K=e^{V/V_T}/V_T$ and $V_T=k_BT/q$. Let $u$ solve the same equation at $\omega=0$ with $u(0)=1$, $u(W)=0$. It is the static excess density divided by $n_0$, normalised to 1 at the junction edge.

Multiply the equation for $\tilde u$ by $u$, that for $u$ by $\tilde u$, subtract and integrate:

$$-Dn_0(0)\,\tilde u'(0)=-Dn_0(0)\,Kv\,u'(0)+i\omega\int_0^W n_0\tilde u\,u\,dx .$$

The left side is the flux entering at $x=0$. To first order in $\omega$, $\tilde u$ in the integral may be replaced by $Kvu$. Since $dn/dV=Kn_0u$, the diffusion capacitance is

$$\boxed{C_d=C_1=qA\int_0^W\frac{dn}{dV}\,u\,dx}$$

with $A$ the area.

The weight $u$ is a collection probability. Let a steady unit source at $x_0$ produce the excess $n_0w$, with $w=0$ at both ends. The same integration, now with $-\delta(x-x_0)$ on the right of the equation for $w$, gives $Dn_0(0)w'(0)=u(x_0)$. This is the fraction of the electrons that leaves through the junction edge.

The share of the stored charge exchanged through the junction is therefore

$$r=\frac{\int n_0u^2\,dx}{\int n_0u\,dx}.$$

For uniform $n_0$, a long base with $u=e^{-x/L}$ gives $r=1/2$, and a short base without recombination, $u=1-x/W$, gives $r=2/3$.

## Part 2. The graded base (5 marks)

Without recombination, continuity gives $Y_1-Y_2=i\omega\,dQ/dV$ to first order, where $Q$ is the magnitude of the stored electron charge. Hence

$$C_1+C_2=\frac{dQ}{dV},\qquad r=\frac{C_1}{C_1+C_2}.$$

Put $s=x/W$ and $a=\Delta E/k_BT$. Since $n_0\propto e^{-E_g/k_BT}$, $n_0=n_0(0)e^{as}$. The static flux is constant, so $e^{as}\,du/ds$ is constant and

$$u=\frac{e^{-as}-e^{-a}}{1-e^{-a}}.$$

Define $M=a-1+e^{-a}$ and $N=1-2ae^{-a}-e^{-2a}$. Then

$$\int_0^1e^{as}u\,ds=\frac{M}{a(1-e^{-a})},\qquad \int_0^1e^{as}u^2\,ds=\frac{N}{a(1-e^{-a})^2}.$$

The conductance is $G=KqADn_0(0)\,a/[W(1-e^{-a})]$. It follows that

$$r(a)=\frac{N}{(1-e^{-a})M},\qquad \frac{C_1+C_2}{G}=\frac{W^2}{D}\,h(a),\quad h=\frac{M}{a^2}.$$

As $a\to0$, $r\to2/3$, which recovers the uniform short base.

**One root.** With $z=1-s$, $r$ is the mean of $u=(e^{az}-1)/(e^a-1)$ under a normalised weight proportional to $|1-e^{-az}|$. Let $g(z)=z/(1-e^{-az})$.

- At fixed $z<1$, $\partial_a\ln u=g(z)-g(1)<0$, because $g$ increases with $z$.
- The logarithm of the unnormalised weight has $a$-derivative $z/(e^{az}-1)$, which decreases with $z$. Raising $a$ thus shifts weight to small $z$, where $u$ is smaller.

Both effects lower $r$, for either sign of $a$ and, by continuity, through $a=0$. One value of $r$ therefore fixes both the size and the sign of $a$.

## Part 3. Inversion (4 marks)

The readings give $C_1+C_2=$ 61.8 fF and $r=$ 0.2961. Solving $r(a)=C_1/(C_1+C_2)$ numerically gives $a=$ 3.870, so

$$\Delta E=ak_BT=100.0\ \text{meV}.$$

The sign is positive: the gap narrows from the junction towards the far contact. With $h(a)=$ 0.1930,

$$D=\frac{W^2G\,h(a)}{C_1+C_2}=7.996\ \text{cm}^2/\text{s}.$$

An answer that inserts the uniform-base share $2/3$ earns no marks here. That share requires $C_2=C_1/2=$ 9.15 fF, whereas the reading is 43.5 fF. The discrepancy is 150 standard errors of $C_2-C_1/2$.

## Part 4. Errors (5 marks)

Write $C_\Sigma=C_1+C_2$. Differentiating the share gives

$$\delta r=\frac{(1-r)\,\delta C_1-r\,\delta C_2}{C_\Sigma},\qquad \delta a=\frac{\delta r}{r'(a)},$$

$$r'=r\left[\frac{2e^{-a}M}{N}-\frac{e^{-a}}{1-e^{-a}}-\frac{1-e^{-a}}{M}\right].$$

Here $r'=$ −0.0640. With the common error $\sigma_C$ of the two capacitances,

$$\sigma_{\Delta E}=k_BT\,\frac{\sigma_C}{C_\Sigma}\,\frac{\sqrt{(1-r)^2+r^2}}{|r'|}=1.0\ \text{meV}.$$

The error of $G$ does not enter $\Delta E$.

For $D$, the capacitances act both directly and through $a$. These contributions must be added before squaring:

$$\frac{\delta D}{D}=\frac{\delta G}{G}+\frac{k_1\,\delta C_1+k_2\,\delta C_2}{C_\Sigma},$$

$$k_1=-1+\kappa(1-r),\quad k_2=-1-\kappa r,\quad \kappa=\frac{1}{r'}\left[\frac{1-e^{-a}}{M}-\frac2a\right].$$

The values are $k_1=$ 0.959 and $k_2=$ −1.82. Hence

$$\sigma_D=D\sqrt{\left(\frac{\sigma_G}{G}\right)^2+\left(\frac{\sigma_C}{C_\Sigma}\right)^2(k_1^2+k_2^2)}=0.067\ \text{cm}^2/\text{s}.$$

A high reading of $C_1$ lowers $\Delta E$ and raises $D$. A high reading of $C_2$ does the reverse. The inferred parameters therefore have negative covariance.

## Answer and check

$$\Delta E=(100.0\pm1.0)\ \text{meV},\qquad D=(8.00\pm0.07)\ \text{cm}^2/\text{s}.$$

The readings were made from the assumed values $\Delta E=$ 100 meV, $D=$ 8 cm²/s and $G=$ 40.0 mA/V, with the capacitances rounded to the digits shown. Both inferred parameters lie within one standard error of these values.